# Gamma-Distributed Electronic Energy Loss and Its Invariance under Step Subdivision: a numerical check

```python
"""
Gamma-distributed electronic energy loss of an ion.
Result under test: with mean loss S and variance W per unit length, the loss
on a path of length L is gamma distributed with scale W/S and shape S^2 L/W,
and the total over any subdivision of the path has the same distribution.
Symbols: S stopping (eV/nm), W straggling (eV^2/nm), L path length (nm),
theta = W/S (eV), nu(e) = (S^2/W) exp(-e/theta)/e collision spectrum.
CDF distance means the largest difference of two cumulative distributions.
Example: 1 MeV protons in silicon, rough round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1, gammaln
from scipy.stats import gamma, lognorm, norm

# ---------------- inputs ----------------
S, W = 40.0, 1.8e4
L, PIECES = 100.0, 10
ENERGY = 1.0e6               # eV
Z_SI, LATTICE, MASS_SI = 14, 0.543, 28.09   # -, nm, u
EXCITATION = 170.0           # eV, rough mean excitation energy of silicon
sub = L / PIECES
theta = W / S


def shape(length):
    return S**2 * length / W


def density(x, length):
    k = shape(length)
    return np.exp((k - 1) * np.log(x) - x / theta
                  - gammaln(k) - k * np.log(theta))


def integrate(f, upper):
    """Integral from 0 to upper; x = upper*t^4 removes the end singularity."""
    return quad(lambda t: f(upper * t**4) * 4 * upper * t**3, 0, 1,
                epsabs=0, epsrel=1e-10, limit=400)[0]


# ---------------- moments from the density ----------------
for length in (sub, L):
    top = 80 * theta
    total = integrate(lambda x: density(x, length), top)
    mean = integrate(lambda x: x * density(x, length), top)
    var = integrate(lambda x: (x - mean)**2 * density(x, length), top)
    third = integrate(lambda x: x**3 * density(x, length), top)
    third -= 3 * mean * var + mean**3
    assert abs(total - 1) < 1e-7
    assert abs(mean / (S * length) - 1) < 1e-7
    assert abs(var / (W * length) - 1) < 1e-7
    assert abs(third / (2 * W**2 * length / S) - 1) < 1e-6

# ---------------- two unequal pieces, direct convolution ----------------
for x in (1000.0, 4000.0, 9000.0):
    conv = integrate(lambda u: density(u, 10.0) * density(x - u, 90.0), x)
    assert abs(conv / density(x, 100.0) - 1) < 1e-7

# ---------------- Laplace exponent from density and from spectrum --------
for s in (0.5 / theta, 2.0 / theta):
    from_density = -np.log(integrate(
        lambda x: np.exp(-s * x) * density(x, sub), 80 * theta)) / sub
    from_spectrum = integrate(
        lambda e: -np.expm1(-s * e) * S**2 / W * np.exp(-e / theta) / e,
        80 * theta)
    closed = S**2 / W * np.log(1 + theta * s)
    assert abs(from_density / closed - 1) < 1e-7
    assert abs(from_spectrum / closed - 1) < 1e-7

# ---------------- lattice tools for sums of independent losses ----------
H, N = 2.0, 2**14            # cell width in eV, number of cells
centres = H * np.arange(N)
edges = centres + H / 2


def cells(cdf):
    return np.diff(np.concatenate(([0.0], cdf(edges))))


def add_losses(pmfs):
    product = np.ones(N // 2 + 1, dtype=complex)
    for pmf in pmfs:
        product = product * np.fft.rfft(pmf)
    return np.fft.irfft(product, n=N)


def distance(pmf, cdf):
    return np.max(np.abs(np.cumsum(pmf) - cdf(edges)))


def moments(pmf):
    m = np.sum(pmf * centres)
    return (m, np.sum(pmf * (centres - m)**2),
            np.sum(pmf * (centres - m)**3))


def gamma_cdf(mean, var):
    return lambda x: gamma.cdf(x, mean**2 / var, scale=var / mean)


def lognormal_cdf(mean, var):
    s2 = np.log(1 + var / mean**2)
    return lambda x: lognorm.cdf(x, np.sqrt(s2),
                                 scale=mean * np.exp(-s2 / 2))


def clipped_cdf(mean, var):
    return lambda x: np.where(x < 0, 0.0, norm.cdf(x, mean, np.sqrt(var)))


# ---------------- ten pieces against one step ----------------
split_distance, split_pmf = {}, {}
for name, law in (("gamma", gamma_cdf), ("log-normal", lognormal_cdf),
                  ("clipped Gaussian", clipped_cdf)):
    piece = cells(law(S * sub, W * sub))
    split_pmf[name] = add_losses([piece] * PIECES)
    split_distance[name] = distance(split_pmf[name], law(S * L, W * L))
assert split_distance["gamma"] < 1e-4       # lattice error only
assert split_distance["log-normal"] > 5e-3
assert split_distance["clipped Gaussian"] > 5e-2


def clipped_mean(length):
    mu, sd = S * length, np.sqrt(W * length)
    return mu * norm.cdf(mu / sd) + sd * norm.pdf(mu / sd)


clipped_total = moments(split_pmf["clipped Gaussian"])[0]
assert abs(clipped_total / (PIECES * clipped_mean(sub)) - 1) < 1e-4


def lognormal_third(length):
    """Third cumulant by quadrature over the underlying normal variable."""
    mu, var = S * length, W * length
    s2 = np.log(1 + var / mu**2)
    return quad(lambda z: (mu * np.exp(np.sqrt(s2) * z - s2 / 2) - mu)**3
                * norm.pdf(z), -12, 16, limit=400, epsabs=0,
                epsrel=1e-9)[0]


for length in (sub, L):
    formula = 3 * W**2 * length / S + W**3 / S**3
    assert abs(lognormal_third(length) / formula - 1) < 1e-6

# ---------------- pieces with different parameters ----------------
half = L / 2
first = cells(gamma_cdf(S * half, W * half))
same_scale = add_losses([first, cells(gamma_cdf(4 * S * half, 4 * W * half))])
d_same = distance(same_scale, gamma_cdf(5 * S * half, 5 * W * half))
other_scale = add_losses([first, cells(gamma_cdf(4 * S * half, W * half))])
d_other = distance(other_scale, gamma_cdf(5 * S * half, 2 * W * half))
assert d_same < 1e-4 and d_other > 3e-3
third_sum = 2 * (W * half)**2 * (1 / (S * half) + 1 / (4 * S * half))
third_matched = 2 * (2 * W * half)**2 / (5 * S * half)
assert abs(moments(other_scale)[2] / third_sum - 1) < 1e-3
assert third_sum > third_matched

# ---------------- lengths chosen from earlier losses ----------------
rng = np.random.default_rng(12345)
RUNS = 200000
left = np.full(RUNS, L)
step = np.full(RUNS, 10.0)
loss_sum = np.zeros(RUNS)
while np.any(left > 0):
    used = np.minimum(step, left)
    loss = rng.gamma(shape(used), theta)
    loss_sum += loss
    left = left - used
    step = np.where(loss > S * used, 5.0, 20.0)
ordered = gamma.cdf(np.sort(loss_sum), shape(L), scale=theta)
rank = np.arange(1, RUNS + 1) / RUNS
d_adaptive = max(np.max(rank - ordered), np.max(ordered - rank + 1 / RUNS))
d_limit = 1.95 / np.sqrt(RUNS)   # exceeded by chance about once in 1000
assert d_adaptive < d_limit

# Faulty rule: a piece loss above twice its mean is discarded and redrawn.
draw = rng.gamma(shape(sub), theta, size=(RUNS, PIECES))
redraw = rng.gamma(shape(sub / 2), theta, size=(2, RUNS, PIECES)).sum(axis=0)
faulty_mean = np.where(draw > 2 * S * sub, redraw, draw).sum(axis=1).mean()
assert faulty_mean < 0.9 * S * L


# ---------------- collision spectra summed as Poisson processes ---------
def poisson_total(tail, length):
    """tail(e): collisions per nm with transfer above e. The lowest filled
    cell is adjusted so that the lattice spectrum has mean loss S per nm."""
    rate = np.zeros(N)
    rate[1:] = tail(edges[:-1]) - tail(edges[1:])
    low = int(np.argmax(rate > 0))
    rate[low] += (S - np.sum(rate * centres)) / centres[low]
    transform = np.fft.rfft(rate)
    return np.fft.irfft(np.exp(length * (transform - rate.sum())), n=N)


gamma_from_collisions = poisson_total(
    lambda e: S**2 / W * exp1(e / theta), L)
d_collisions = distance(gamma_from_collisions, gamma_cdf(S * L, W * L))
assert d_collisions < 1e-4

mass_ratio = const.m_e / const.m_p
e_max = 4 * mass_ratio / (1 + mass_ratio)**2 * ENERGY
e_min = brentq(lambda e: W * np.log(e_max / e) / (e_max - e) - S, 1.0, 1000.0)
strength = W / (e_max - e_min)


def inverse_square_tail(e):
    return strength * (1 / np.clip(e, e_min, e_max) - 1 / e_max)


free_long = poisson_total(inverse_square_tail, L)
free_short = poisson_total(inverse_square_tail, sub)
d_free_long = distance(free_long, gamma_cdf(S * L, W * L))
d_free_short = distance(free_short, gamma_cdf(S * sub, W * sub))
third_free = W * (e_max + e_min) / 2
assert abs(moments(free_long)[1] / (W * L) - 1) < 5e-3
assert abs(moments(free_long)[2] / (third_free * L) - 1) < 1e-2

# Parts of S and W that the gamma spectrum puts above e_max, the largest
# transfer to a free electron at rest (bound electrons can take more)
ratio = e_max / theta
mean_above = np.exp(-ratio)
var_above = (1 + ratio) * np.exp(-ratio)
check = quad(lambda e: e * S**2 / W * np.exp(-e / theta),
             e_max, e_max + 60 * theta)[0] / W
assert abs(check / var_above - 1) < 1e-6

# ---------------- regime and neglected effects ----------------
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
atoms = 8 / LATTICE**3                                    # per nm^3
bohr_W = 4 * np.pi * Z_SI * coulomb**2 * atoms


def bethe(energy):
    mv2 = 2 * mass_ratio * energy
    return bohr_W / mv2 * np.log(2 * mv2 / EXCITATION)


slope = ((np.log(bethe(1.001 * ENERGY)) - np.log(bethe(0.999 * ENERGY)))
         / (np.log(1.001) - np.log(0.999)))
change = bethe(ENERGY - S * L) / bethe(ENERGY) - 1
one_percent = 0.01 * ENERGY / (S * abs(slope))
bohr_radius = const.physical_constants["Bohr radius"][0] * 1e9
screening = 0.8854 * bohr_radius / Z_SI**(1 / 3)
closest = Z_SI * coulomb / (2 * ENERGY)
target_mv2 = 2 * ENERGY * MASS_SI * const.atomic_mass / const.m_p
nuclear = (4 * np.pi * atoms * (Z_SI * coulomb)**2 / target_mv2
           * np.log(screening / closest))
row_spacing = LATTICE / np.sqrt(2)
channel_angle = np.degrees(np.sqrt(2 * Z_SI * coulomb
                                   / (ENERGY * row_spacing)))

# ---------------- output ----------------
print(f"proton energy: {ENERGY:.0f} eV")
print(f"chosen S: {S:.1f} eV/nm; chosen W: {W:.0f} eV^2/nm")
print(f"Bethe S (excitation {EXCITATION:.0f} eV): {bethe(ENERGY):.1f} eV/nm")
print(f"Bohr W: {bohr_W:.0f} eV^2/nm")
print(f"scale theta: {theta:.1f} eV")
print(f"shape per length: {shape(1.0):.5f} 1/nm")
for length in (L, sub):
    sd = np.sqrt(W * length)
    print(f"path {length:.0f} nm: shape {shape(length):.4f}")
    print(f"  mean {S*length:.1f} eV, std dev {sd:.1f} eV")
    print(f"  gamma skewness: {2/np.sqrt(shape(length)):.4f}")
    print(f"  Gaussian P(loss<0): {norm.cdf(-S*length/sd):.5f}")
q05, q95 = gamma.ppf([0.05, 0.95], shape(L), scale=theta)
print(f"100 nm loss, 5% and 95% points: {q05:.0f}, {q95:.0f} eV")
print(f"CDF distance, {PIECES} pieces against one step:")
for name, value in split_distance.items():
    print(f"  {name}: {value:.2e}")
print(f"clipped Gaussian mean, one step: {clipped_mean(L):.1f} eV")
print(f"clipped Gaussian mean, ten pieces: {clipped_total:.1f} eV")
print(f"log-normal 3rd cumulant, one step: {lognormal_third(L):.4e} eV^3")
print(f"log-normal 3rd cumulant, ten pieces: "
      f"{PIECES*lognormal_third(sub):.4e} eV^3")
print(f"second half 4S, 4W: distance from gamma {d_same:.1e}")
print(f"second half 4S, W: distance from gamma {d_other:.4f}")
print(f"  3rd cumulant {third_sum:.4e}, gamma {third_matched:.4e} eV^3")
print(f"adaptive lengths: distance {d_adaptive:.5f}, limit {d_limit:.5f}")
print(f"discard-and-redraw rule, mean total: {faulty_mean:.0f} eV")
print(f"gamma collision spectrum summed: distance {d_collisions:.1e}")
print(f"largest transfer to a free electron at rest: {e_max:.0f} eV")
print(f"gamma spectrum above it: {100*mean_above:.2f} % of S")
print(f"gamma spectrum above it: {100*var_above:.2f} % of W")
print(f"1/e^2 spectrum, lower cutoff: {e_min:.1f} eV")
print(f"3rd cumulant per nm, gamma: {2*W**2/S:.3e} eV^3/nm")
print(f"3rd cumulant per nm, 1/e^2: {third_free:.3e} eV^3/nm")
print(f"gamma against 1/e^2, 100 nm: distance {d_free_long:.4f}")
print(f"gamma against 1/e^2, 10 nm: distance {d_free_short:.4f}")
print(f"Bethe d ln S / d ln E: {slope:.3f}")
print(f"change of S along 100 nm: {100*change:.3f} %")
print(f"path for a 1 % change of S: {one_percent:.0f} nm")
print(f"nuclear stopping estimate: {nuclear:.4f} eV/nm")
print(f"nuclear / electronic: {100*nuclear/S:.3f} %")
print(f"<110> channelling angle: {channel_angle:.2f} degrees")
print(f"gamma law, P(electronic loss > 2 % of energy): "
      f"{gamma.sf(0.02*ENERGY, shape(L), scale=theta):.1e}")
print("all tests passed")
```

Output:

```
proton energy: 1000000 eV
chosen S: 40.0 eV/nm; chosen W: 18000 eV^2/nm
Bethe S (excitation 170 eV): 42.7 eV/nm
Bohr W: 18228 eV^2/nm
scale theta: 450.0 eV
shape per length: 0.08889 1/nm
path 100 nm: shape 8.8889
  mean 4000.0 eV, std dev 1341.6 eV
  gamma skewness: 0.6708
  Gaussian P(loss<0): 0.00143
path 10 nm: shape 0.8889
  mean 400.0 eV, std dev 424.3 eV
  gamma skewness: 2.1213
  Gaussian P(loss<0): 0.17289
100 nm loss, 5% and 95% points: 2077, 6432 eV
CDF distance, 10 pieces against one step:
  gamma: 2.82e-06
  log-normal: 1.17e-02
  clipped Gaussian: 1.31e-01
clipped Gaussian mean, one step: 4000.5 eV
clipped Gaussian mean, ten pieces: 4393.7 eV
log-normal 3rd cumulant, one step: 2.5211e+09 eV^3
log-normal 3rd cumulant, ten pieces: 3.3413e+09 eV^3
second half 4S, 4W: distance from gamma 1.1e-08
second half 4S, W: distance from gamma 0.0096
  3rd cumulant 1.0125e+09, gamma 6.4800e+08 eV^3
adaptive lengths: distance 0.00148, limit 0.00436
discard-and-redraw rule, mean total: 2826 eV
gamma collision spectrum summed: distance 2.9e-06
largest transfer to a free electron at rest: 2176 eV
gamma spectrum above it: 0.79 % of S
gamma spectrum above it: 4.63 % of W
1/e^2 spectrum, lower cutoff: 18.0 eV
3rd cumulant per nm, gamma: 1.620e+07 eV^3/nm
3rd cumulant per nm, 1/e^2: 1.975e+07 eV^3/nm
gamma against 1/e^2, 100 nm: distance 0.0135
gamma against 1/e^2, 10 nm: distance 0.0984
Bethe d ln S / d ln E: -0.608
change of S along 100 nm: 0.244 %
path for a 1 % change of S: 411 nm
nuclear stopping estimate: 0.0346 eV/nm
nuclear / electronic: 0.087 %
<110> channelling angle: 0.59 degrees
gamma law, P(electronic loss > 2 % of energy): 1.9e-11
all tests passed
```
